# Why is the emf of an alloy electrode flat during titration, and how does it give the free energy of formation?

**Question.** I am modelling a coulometric titration of lithium into aluminium at 700 K. Over a wide range of composition, a lithium-poor phase α and a lithium-rich phase β coexist, and the emf against pure lithium stays at an assumed value of 0.30 V. Why is it constant there? What do the emf and its temperature coefficient say about the alloy? And is $-FE$ times the lithium content the Gibbs energy of formation?

---

**Answer.** The emf measures the chemical potential of lithium, which two coexisting phases of a binary system fix at given temperature and pressure. The Gibbs energy of formation is an integral over the whole titration curve, so the single-phase part before the plateau also contributes.

## Premises and conventions

Take the cell

$$M\;|\;M^{z+}\text{ conductor}\;|\;M_yB .$$

- $T$ and $p$ are uniform and fixed unless a derivative says otherwise. Both leads are of the same metal.
- $M^{z+}$ is the only mobile charge carrier in the electrolyte. Each emf is read at zero current, with both electrodes in internal equilibrium.
- $E$ is the potential of the lead at the alloy minus that of the lead at pure $M$.
- $B$ stays in the alloy electrode, so $n_B$ is fixed and $y=n_M/n_B$.
- Activities refer to the pure elements in their stable states at the same $T$ and $p$: $\mu_i=\mu_i^\circ+RT\ln a_i$. I write $\Delta\mu_i=\mu_i-\mu_i^\circ$.
- Interface and elastic energies are left out of the model.

## 1. From emf to activity

At both electrodes $M\rightleftharpoons M^{z+}+z\,e^-$ is in equilibrium. With electrochemical potentials $\tilde\mu$,

$$\mu_M^\circ=\tilde\mu_{M^{z+}}+z\tilde\mu_e^{\,\text{left}},\qquad
\mu_M=\tilde\mu_{M^{z+}}+z\tilde\mu_e^{\,\text{right}} .$$

The same $\tilde\mu_{M^{z+}}$ stands in both equations: at zero current the single mobile ion has no flux, hence no gradient of $\tilde\mu_{M^{z+}}$. In the leads $\tilde\mu_e=\mu_e-F\phi$, with equal $\mu_e$ because the metals are the same. Subtraction gives $\Delta\mu_M=-zF(\phi_\text{right}-\phi_\text{left})$, or

$$E=-\frac{\Delta\mu_M}{zF}=-\frac{RT}{zF}\ln a_M. \tag{1}$$

## 2. Partial molar entropy and enthalpy

In a single-phase alloy $(\partial\mu_M/\partial T)_{p,y}=-\bar S_M$, and for pure $M$, away from its own phase transitions, $(\partial\mu_M^\circ/\partial T)_p=-S_M^\circ$. Differentiating (1) gives

$$\Delta\bar S_M=\bar S_M-S_M^\circ=zF\left(\frac{\partial E}{\partial T}\right)_{p,y}. \tag{2}$$

From $\Delta\bar H_M=\Delta\mu_M+T\Delta\bar S_M$,

$$\Delta\bar H_M=-zF\left[E-T\left(\frac{\partial E}{\partial T}\right)_{p,y}\right]. \tag{3}$$

These are differences from pure $M$, per mole of $M$ added.

## 3. What the titration controls

Count the charge $Q$ as positive when $M$ enters the alloy. Since $M^{z+}$ carries all of it, and if no side reaction occurs, each mole of $M$ takes the charge $zF$:

$$y=y_0+\frac{Q}{zF\,n_B}. \tag{4}$$

Passing charge in steps and reading $E$ after each return to equilibrium yields the curve $E(y)$.

## 4. Why there are plateaus

With $C$ components in $P$ phases, the intensive variables are $T$, $p$ and $P(C-1)$ mole fractions. Equality of each component's chemical potential in all phases supplies $C(P-1)$ conditions. If these are independent, the number of free variables is

$$2+P(C-1)-C(P-1)=C-P+2 .$$

Fixing $T$ and $p$ leaves $C-P$. This is zero for two phases in a binary system and for three phases in a ternary one. The composition of each phase is then fixed, and so are $\mu_M$ and, by (1), $E$. Adding $M$ changes the amounts of the phases while $E$ stays constant, until one of them is used up.

## 5. Integrating the curve

Let $\Delta G_f(y)$ be the Gibbs energy of $y\,M+B\to M_yB$, **per mole of $B$**. For a two-phase electrode, $M_yB$ denotes the equilibrium mixture of overall composition $y$. Euler's theorem for the extensive Gibbs energy gives

$$\Delta G_f=y\,\Delta\mu_M+\Delta\mu_B .$$

Its differential is

$$d\Delta G_f=\Delta\mu_M\,dy+\left(y\,d\Delta\mu_M+d\Delta\mu_B\right).$$

The bracket vanishes by the Gibbs–Duhem relation at constant $T$ and $p$. With (1), $d\Delta G_f/dy=-zFE$. The titration starts from pure $B$ in its reference state, so $\Delta G_f(0)=0$ and

$$\Delta G_f(y)=-zF\int_0^y E(y')\,dy'. \tag{5}$$

If $a_M\propto y$ at small $y$, then $E$ diverges as $-\ln y$, which is integrable. Euler's relation now also gives the component that never crosses the electrolyte:

$$\Delta\mu_B=\Delta G_f+zF\,y\,E. \tag{6}$$

On a plateau from $y_1$ to $y_2$ the constant $E_p$ comes out of the integral:

$$E_p=-\frac{\Delta G_f(y_2)-\Delta G_f(y_1)}{zF\,(y_2-y_1)}. \tag{7}$$

Thus $-zFE_p$ is the slope of the straight line joining the two phases in a plot of $\Delta G_f$ against $y$. It belongs to the reaction

$$(y_2-y_1)\,M+M_{y_1}B\to M_{y_2}B,$$

divided by $y_2-y_1$.

## 6. The temperature coefficient on a plateau

The phase compositions may shift with $T$, so (2) needs a new reading. The equilibrium Gibbs energy of the whole electrode still obeys $dG=-S\,dT+V\,dp+\mu_M\,dn_M+\mu_B\,dn_B$. Inside the two-phase field this gives the Maxwell relation

$$\left(\frac{\partial\mu_M}{\partial T}\right)_{p,n_M,n_B}=-\left(\frac{\partial S}{\partial n_M}\right)_{T,p,n_B}.$$

Let $s_1$ and $s_2$ be the entropies of the two phases per mole of $B$. The fraction of $B$ in the second phase is $(y-y_1)/(y_2-y_1)$, so at fixed $T$ the entropy $S/n_B$ is linear in $y$ with slope $(s_2-s_1)/(y_2-y_1)$. Therefore

$$zF\frac{dE_p}{dT}=\frac{s_2-s_1}{y_2-y_1}-S_M^\circ. \tag{8}$$

This is the entropy of the plateau reaction per mole of $M$. Equation (3), with $E_p$ and $dE_p/dT$, likewise gives its enthalpy.

## 7. Numbers for the lithium–aluminium model

Here $z=1$ and $T=$ 700 K. Besides $E_p=$ 0.30 V, I assume phase limits $y_1=$ 0.10 and $y_2=$ 0.90, a temperature coefficient $dE_p/dT=$ −0.2 mV/K, and an electrode with 0.001 mol of Al. In α I assume $a_\text{Li}\propto y$. At $y_1$ the α phase coexists with β, so its emf there must equal $E_p$, and (1) becomes

$$E(y)=E_p+\frac{RT}{F}\ln\frac{y_1}{y},\qquad 0<y\le y_1 .$$

**The plateau.** Equations (1)–(4) and (8) give:

| Quantity | Value |
|---|---|
| Li activity | 0.00692 |
| Gibbs energy of reaction, per mole Li | −28.9 kJ/mol |
| Entropy of reaction, per mole Li | −19.3 J/(mol K) |
| Enthalpy of reaction, per mole Li | −42.5 kJ/mol |
| Charge to cross the plateau | 77.2 C |

**The formation energy.** Since $\int_0^{y_1}\ln(y_1/y)\,dy=y_1$, equation (5) yields

$$\Delta G_f(y_1)=-y_1(FE_p+RT),$$

$$\Delta G_f(y_2)=-FE_p\,y_2-RT\,y_1 .$$

Per mole of Al, these are −3.48 kJ/mol for α at its limit and −26.6 kJ/mol for β at its lithium-poor limit. Their difference, divided by $-F(y_2-y_1)$, returns $E_p$, as (7) requires.

The shortcut in your question, $-FE_p\,y_2$, gives −26.1 kJ/mol. It misses the term $-RTy_1$, which is −0.582 kJ/mol. By (6) this term is $\Delta\mu_\text{Al}$ on the plateau, so the aluminium activity there is $e^{-y_1}=$ 0.905.

So for this model the plateau voltage gives the **change** in formation energy between the two phases, and the β phase's own formation energy is −26.6 kJ per mole of Al.